Onsager Reciprocity and the Field Parity of the Thermal Conductivity Tensor

Let heat flow through a uniform body near equilibrium according to q_i = −Σ_j κ_ij ∂_jT, with no particle current. If B is the magnetic field and M denotes any magnetic order in the body, the conductivity tensor obeys

κ_ij(B, M) = κ_ji(−B, −M).

Its symmetric part is therefore even, and its antisymmetric part odd, when B and M are reversed together. The shorter statement, "even or odd in B", holds if there is no magnetic order, or if the order reverses with the field. The assumptions are linear response about thermal equilibrium and a Hamiltonian whose time-odd ingredients are all contained in B and M. SI units are used.

Write s for the magnetic state (B, M) and −s for (−B, −M). Time reversal Θ is an antiunitary operator: it reverses momenta and spins, leaves positions alone, and turns i into −i. The assumption on the Hamiltonian is

Θ H(s) Θ⁻¹ = H(−s).

The particle number N is unchanged by Θ, so K = H − μN, with chemical potential μ, obeys the same rule. Divide the body into small cells at positions r_i, with particle numbers n_i and local parts k_i of K, so that K = Σ_i k_i. The particle and heat dipoles and their currents are

P_N = Σ_i r_i n_i,  P_Q = Σ_i r_i k_i,  J_a = dP_a/dt = (i/ħ)[K, P_a].

The label a contains both the kind, N or Q, and the Cartesian direction. The linear laws for the current densities are

⟨J_a⟩/V = Σ_b L_ab X_b,  X_N = −∇μ̄,  X_Q = −∇T/T,

where μ̄ is the electrochemical potential and V the volume.

A temperature gradient is not a term in the Hamiltonian, but an equivalent one can be found. Replace K by K − F P_b. For b = Q and direction x this multiplies each k_i by 1 − F x_i. The equilibrium state exp[−β Σ_i (1 − F x_i)k_i], β = 1/k_BT, has the local temperature T/(1 − F x), so that to first order ∂_xT/T = F and X_Q = −F. No net current flows through an open body in equilibrium. The responses to F and to X_Q must then cancel when X_Q = −F, so they have the same coefficient. For b = N the same argument applies to a potential −F x balanced by a gradient of the chemical potential. It therefore suffices to find the response to F.

Switch F on at t = 0, starting from ρ₀ = e^(−βK)/Z. To first order the change of the density matrix obeys

iħ ∂δρ/∂t = [K, δρ] − F[P_b, ρ₀],

with the solution

δρ(t) = (iF/ħ) ∫₀ᵗ dt′ e^(−iKt′/ħ) [P_b, ρ₀] e^(iKt′/ħ).

To evaluate the commutator, define A(−iħλ) = e^(λK) A e^(−λK). Its λ-derivative for A = P_b is e^(λK)[K, P_b]e^(−λK) = −iħ J_b(−iħλ). Integrating from 0 to β gives

e^(βK) P_b e^(−βK) − P_b = −iħ ∫₀^β dλ J_b(−iħλ).

Multiplication by ρ₀ from the left turns the first term into P_b ρ₀, hence

[P_b, ρ₀] = −iħ ρ₀ ∫₀^β dλ J_b(−iħλ).

The prefactors combine as (i/ħ)(−iħ) = 1. Define for any two operators the canonical correlation

(A; D) = ∫₀^β dλ ⟨A(−iħλ) D⟩.

The current caused by the change of state is then

Tr[δρ(t) J_a] = F ∫₀ᵗ dt′ C_ab(t′),  C_ab(t) = (J_b; J_a(t)).

The field also changes the current operator. Under F the dipole becomes P_a − F R_ab, where R_ab is zero for a particle current and a second position moment of n_i or k_i for a heat current, since the energy of each cell has changed. Its rate of change is, to first order,

(i/ħ)[K − F P_b, P_a − F R_ab] = J_a − F(i/ħ)[P_b, P_a] − F(i/ħ)[K, R_ab].

The last term averages to zero in equilibrium because ρ₀ commutes with K. The full coefficient is therefore

L_ab = (1/V) { ∫₀^∞ dt e^(−ηt) C_ab(t) + T_ab },  T_ab = −(i/ħ)⟨[P_b, P_a]⟩.

The factor e^(−ηt) controls long times; V goes to infinity first and η to zero afterwards. The term T_ab is the contribution of circulating equilibrium currents. For heat currents, (i/ħ)[P_b, P_a] contains the commutators (i/ħ)[k_j, k_i], which are the heat flows from cell j to cell i. In a magnetic state such flows can run in closed loops, and they must be counted for the coefficient to describe net transport.

Three properties of the canonical correlation are needed. First, shifting both times by the same amount changes nothing, since ρ₀ commutes with K. Second, the two operators may be exchanged. Written out, the integrand is

⟨A(−iħλ) D⟩ = (1/Z) Tr[e^(−(β−λ)K) A e^(−λK) D].

Cyclic rotation of the trace gives (1/Z) Tr[e^(−λK) D e^(−(β−λ)K) A], which is the integrand of (D; A) at β − λ. Integration over λ yields (A; D) = (D; A). Third, the correlation is real for Hermitian A and D: complex conjugation reverses the order of the factors, which produces the integrand of (D; A) at the same λ, and the integrals are equal.

Now apply time reversal. The dipoles contain positions, densities and local energies, so Θ P_a(s) Θ⁻¹ = P_a(−s). The factor i in J_a = (i/ħ)[K, P_a] changes sign, as does the i in e^(iKt/ħ). Thus

Θ J_a(t; s) Θ⁻¹ = −J_a(−t; −s).

An antiunitary transformation turns a trace into its complex conjugate. The correlation is real, so the conjugation has no effect, and the two minus signs of the currents cancel. With the state written as a subscript,

C_ab(t; s) = (J_b; J_a(t))_s
= (J_b; J_a(−t))_(−s)  by time reversal
= (J_b(t); J_a)_(−s)  by a shift of both times
= (J_a; J_b(t))_(−s)  by exchange
= C_ba(t; −s).

The circulating term follows the same law for a different reason. The operator i[P_b, P_a] is Hermitian and changes sign under Θ, so T_ab(s) = −T_ab(−s). It is also antisymmetric in its labels, T_ab = −T_ba. Together these give T_ab(s) = T_ba(−s). Since both terms agree at every η and V, the limits preserve the result:

L_ab(s) = L_ba(−s).

In an insulator, where phonons or magnons carry the heat and no conserved particles flow, κ = L_QQ/T and the proof is complete. In a conductor the condition of zero particle current must still be imposed. Regard L_NN, L_NQ, L_QN and L_QQ as 3 × 3 blocks. From L_NN X_N + L_NQ X_Q = 0 it follows that X_N = −L_NN⁻¹ L_NQ X_Q, and insertion into the heat current gives

κ = (1/T)[L_QQ − L_QN L_NN⁻¹ L_NQ].

Reciprocity reads L_NQ(s)ᵀ = L_QN(−s) for the cross blocks. The transpose of the second term is

[L_QN L_NN⁻¹ L_NQ]ᵀ(s) = L_NQᵀ (L_NNᵀ)⁻¹ L_QNᵀ = [L_QN L_NN⁻¹ L_NQ](−s).

Transposition reverses the order of the factors and reciprocity exchanges the cross blocks back, so κ(s)ᵀ = κ(−s). The thermoelectric tensors behave differently. With S = L_NN⁻¹ L_NQ, which has the character of a Seebeck tensor, and Π = L_QN L_NN⁻¹, which has that of a Peltier tensor, the same algebra gives Π(s) = S(−s)ᵀ. This links one tensor to the other and puts no such condition on S alone.

Split κ into κ^S = (κ + κᵀ)/2 and κ^A = (κ − κᵀ)/2. Then

κ^S(−s) = [κ(s)ᵀ + κ(s)]/2 = κ^S(s),
κ^A(−s) = [κ(s)ᵀ − κ(s)]/2 = −κ^A(s).

The parts also differ in their thermodynamic role. The rate of entropy production per volume is −q·∇T/T² = Σ_ij ∂_iT κ_ij ∂_jT/T², in which κ^A cancels. The antisymmetric part turns the heat current sideways without dissipation of its own.

Without magnetic order, and if κ is analytic at B = 0, the antisymmetric part contains only odd powers of B and the symmetric part only even ones. For small fields the former is thus generally linear and the change of the latter quadratic. With order M held fixed while B is reversed, the theorem compares κ(B, M) with κ(−B, −M), which is not the state measured. An antisymmetric part may then survive at B = 0, and κ^S may contain terms odd in B. In a ferromagnet this matters whenever the field is too weak to reverse the magnetization. The proof also does not cover response beyond first order in ∇T, or a body held away from equilibrium by other means.

A small quantum system shows both the law and its condition. Five irregularly placed sites carry interacting spinless fermions, with ħ = k_B = 1. A uniform flux density b = 1.3 plays the part of B, and a pattern of internal fluxes of strength m = 0.5 that of M. The correlation term was tested against a density matrix evolved under K − F P_b, with J_a as the measured operator. The two agree to 6 × 10⁻⁹ of the largest element, and the driven response itself is reciprocal to 7 × 10⁻⁹. For the conductivity formed from the correlation term at η = 0.3 and β = 1, in the same dimensionless units,

Tκ_xy(b, m) = 0.3393,  Tκ_yx(b, m) = −0.3047,
Tκ_xy(−b, −m) = −0.3047,  Tκ_yx(−b, −m) = 0.3393.

The off-diagonal elements are not simply opposite: their symmetric part is (0.3393 − 0.3047)/2 = 0.0173 and their antisymmetric part 0.3220. If b alone is reversed and m stays fixed, κ(b, m) and the transpose of κ(−b, m) differ by 0.87 of the largest element of κ(b, m). With m = 0, reversal of b alone suffices, to rounding error. The circulating term T_xy for heat is −0.322 at (b, m) and +0.322 at (−b, −m), odd as derived. As η goes to zero, the circulating term cancels the antisymmetric part of the correlation term in L_QQ, because a small open cluster cannot sustain a steady net current. This is why 0.3220 lies so close to −T_xy: about 0.310 of it is that part of L_QQ, already near its limit, and only about 0.012 comes from the subtraction for zero particle current. The agreement to three digits is a coincidence of the chosen η; the sum rises to about 0.334 as η goes to zero. The conductivities quoted above therefore illustrate the symmetry, not net heat transport. For small b and m = 0, doubling b multiplies κ^A by 2.000 and the change of κ^S by 3.99. The cluster tests the identities; it is too small to have a bulk conductivity.

For a case in laboratory units, take a bar of n-type In2O3 at 300 K. The crystal is cubic and its conduction-band minimum is close to isotropic, so at B = 0 the tensor is a multiple of the unit matrix. A tilted field alone creates both kinds of off-diagonal element. The electrons are treated by the Boltzmann equation with a relaxation time τ(E) and a parabolic band of mass m. In this model the force on electrons of energy E is G = X_N + (E − μ)X_Q. Writing f for the Fermi function and the deviation from it as δf = (−∂f/∂E) τ v·A, the steady Boltzmann equation is

(−∂f/∂E) v·G = δf/τ − (e/ħ)(v × B)·∂δf/∂k.

The field term does not act on functions of energy, since (v × B)·v = 0. With ∂(v·A)/∂k = ħA/m and c = eτB/m it contributes −(v × c)·A = −v·(c × A). Because the equation holds for every direction of v,

A − c × A = G.

The scalar product with c gives c·A = c·G. The vector product with c gives c × A − c(c·A) + c²A = c × G. Replacing c × A by A − G and solving for A,

A = [G + c × G + c(c·G)]/(1 + c²).

The first and third terms are symmetric and even in B; the second is antisymmetric and odd. This closed form was tested against numerically integrated electron orbits, and the resulting κ agrees within 10⁻¹⁰. The blocks of L follow from the angular average of v_i v_j, which is δ_ij 2E/(3m):

L^(p) = ∫ dE D(E) (2E/3m) τ (−∂f/∂E)(E − μ)^p [1 + (c×) + c cᵀ]/(1 + c²),

where D(E) is the density of states including spin. Here L_NN = L^(0), L_NQ = L_QN = L^(1) and L_QQ = L^(2).

The rough typical inputs are a density of 10¹⁹ cm⁻³, a mobility of 150 cm²/Vs, a mass of 0.2 electron masses and a lattice conductivity of 10 W/(m K). The relaxation time grows as E^(1/2). The field of 9 T points along (0.5, 0.5, 0.707). The chemical potential lies 0.077 eV above the band edge, where τ = 14.4 fs and |c| = 0.114. The electrons contribute 0.164 W/(m K) at B = 0, and in the field

κ_yx(+B) = 18.75 mW/(m K),  κ_yx(−B) = −16.65 mW/(m K).

The antisymmetric part is (18.75 + 16.65)/2 = 17.70 mW/(m K), the symmetric part (18.75 − 16.65)/2 = 1.05 mW/(m K). To lowest order the first is proportional to c_z and the second to c_x c_y. The symmetric part would vanish for a field along z, because c_x c_y would then be zero. The digits given here and below serve only to separate the even and odd parts; the rough inputs do not fix the magnitudes so finely.

Now send a heat flux q = 1 W/cm² along x, with no heat leaving through the sides. The gradient follows from ∇T = −Wq, where W = κ⁻¹ is taken for lattice and electrons together. Inversion commutes with transposition, so W obeys the same reciprocity. Two thermometers are separated by w = 5 mm along y and misaligned by δ = 0.1 mm along x. Their reading is

ΔT = −q(W_yx w + W_xx δ).

The model gives −89.35 mK at +B and −106.49 mK at −B. Half the difference, (−89.35 + 106.49)/2 = 8.57 mK, is the thermal Hall signal; half the sum is −97.92 mK. Since W_xx is even, the misalignment cancels from the difference, although its −98.42 mK is more than ten times the Hall signal. The remaining even 0.50 mK comes from the symmetric part of W_yx. The size of the odd signal follows from W^A_yx ≈ −κ^A_yx/κ_xx², with κ_xx = 10 + 0.161 W/(m K):

q w κ^A_yx/κ_xx² = (10⁴ × 0.005 × 0.0177)/10.16² K ≈ 8.6 mK.

Field reversal thus isolates the antisymmetric part, provided that the mean temperature, the heat flux and the contacts are the same in both runs.

The chosen density is that of a doped crystal and lies well below that of heavily doped transparent electrodes; the mobility is that of good material. The magnitude of the signal is less secure than its parity. At the chemical potential the wave number times the mean free path is 3.4, so the quasiclassical picture is marginal. The cyclotron energy is 0.20 k_BT and the Zeeman splitting 0.04 k_BT, while nonparabolicity changes the mass by about 5% at the chemical potential and by more at the higher energies that contribute most to the thermal Hall term. At fixed mobility, replacing the exponent 1/2 by 0 or 3/2 moves κ^A_yx from 17.7 to 14.3 or 34.2 mW/(m K). An optical phonon of roughly 0.05 eV carries 1.9 k_BT, so scattering is not elastic and one relaxation time for charge and heat is doubtful. Halving τ throughout, which also halves the mobility, lowers κ^A_yx to 4.5 mW/(m K). The model also omits a Hall effect of the phonons: a ratio of antisymmetric to longitudinal lattice conductivity of 1.8 × 10⁻³ would equal the electronic term. The lattice conductivity enters the signal squared: a value of 20 instead of 10 W/(m K) lowers it from 8.6 to about 2.2 mK. Each of these inputs can move the signal by a factor of a few, and together they leave it uncertain by about an order of magnitude. Its oddness under field reversal does not depend on these approximations, because the general proof assumes no band shape, scattering law or type of carrier. The complete numerical output follows.

Computed results

```
CLUSTER (dimensionless; errors relative to largest element)
flux density b: 1.3
frozen flux strength m: 0.5
Kubo minus driven response: 5.7e-09
driven response, reciprocity error: 6.8e-09
kappa, reciprocity error, b and m reversed: 1.6e-16
kappa, mismatch, only b reversed, m frozen: 0.871
kappa, reciprocity error, m = 0: 3.8e-16
T*kappa_xy at (b,m): 0.339342
T*kappa_yx at (b,m): -0.304685
T*kappa_xy at (-b,-m): -0.304685
T*kappa_yx at (-b,-m): 0.339342
Peltier-Seebeck reciprocity error: 2.3e-16
Seebeck mismatch with its own transpose: 0.5737
heat circulation at (b,m): -0.322493
heat circulation at (-b,-m): 0.322493
odd part, ratio on doubling small b: 1.9998
even change, ratio on doubling small b: 3.9926
In2O3 BAR (rough typical material parameters)
temperature: 300 K
electron density: 1e+19 cm^-3
mobility: 150 cm2/Vs
mass / electron mass: 0.2
scattering exponent r: 0.5
lattice conductivity: 10 W/(m K)
field: 9 T
field direction: [0.5    0.5    0.7071]
chemical potential above band edge: 0.07711 eV
chemical potential / kT: 2.983
tau at chemical potential: 14.44 fs
e tau B / m at chemical potential: 0.1143
conductivity at B=0: 240.3 S/cm
electron kappa at B=0: 0.1638 W/(m K)
electron kappa_xx at +B: 0.1606 W/(m K)
electron kappa_yx at +B: 18.74593 mW/(m K)
electron kappa_yx at -B: -16.65331 mW/(m K)
antisymmetric kappa_yx: 17.69962 mW/(m K)
symmetric kappa_yx: 1.04631 mW/(m K)
orbit check / reciprocity error: 1.2e-11
heat flux 1 W/cm2, width 5 mm, offset 0.1 mm
reading at +B: -89.3454 mK
reading at -B: -106.4932 mK
odd half-difference (Hall signal): 8.5739 mK
even half-sum: -97.9193 mK
  of which symmetric kappa_yx: 0.4992 mK
  of which misalignment: -98.4185 mK
NEGLECTED EFFECTS
cyclotron energy / kT: 0.2015
Zeeman splitting (g=2) / kT: 0.0403
wave number times mean free path: 3.382
mass change 2 mu/gap (gap 2.9 eV, rough): 0.05318
optical phonon (0.05 eV, rough) / kT: 1.934
antisym. kappa_yx for r=0, r=1.5: 14.253, 34.217 mW/(m K)
antisym. kappa_yx, tau halved: 4.522 mW/(m K)
phonon Hall ratio equal to electron term: 0.00177
```
